# How weak surface suppression shifts the Landau coefficient of a ferroelectric particle

Q: You want to describe a small ferroelectric particle by a uniform polarization, although its surface suppresses the polarization. Before I accept that, what is the model?

A: One polarization component $P(\mathbf r)$ in a body of volume $V$ and surface area $S$, in mean-field theory:

$$F[P]=\int_V\left[\frac a2P^2+\frac b4P^4+\frac g2|\nabla P|^2\right]dV+\frac{g}{2d}\oint_S P^2\,dS .$$

Here $b>0$ and $g>0$, and $a$ falls through zero at the bulk transition on cooling. Depolarization energy is left out, which supposes that the bound charge is compensated. To see what $d$ means, vary $P$ by $\eta$ and integrate the gradient term by parts:

$$\delta F=\int_V(aP+bP^3-g\nabla^2P)\,\eta\,dV+g\oint_S\left(\frac{\partial P}{\partial n}+\frac Pd\right)\eta\,dS .$$

Since $\eta$ is free on the surface, $\partial P/\partial n=-P/d$ there, with $n$ the outward normal. The tangent to the profile at the surface reaches zero a distance $d$ outside the body. A large positive $d$ therefore means weak suppression.

Q: Where does the quadratic coefficient of the whole particle come from?

A: From the terms of $F$ quadratic in $P$. Define the Rayleigh quotient

$$\mathcal R[P]=\frac{\int_V|\nabla P|^2dV+\frac1d\oint_SP^2dS}{\int_VP^2dV},\qquad \Lambda=\min_P\mathcal R[P].$$

The quadratic part of the energy is then

$$F_2[P]=\tfrac12\left(a+g\,\mathcal R[P]\right)\int_VP^2dV .$$

If $a+g\Lambda\ge0$, then $F_2\ge0$ for every $P$, and the quartic term is positive, so $P=0$ has the lowest energy. If $a+g\Lambda<0$, a small amount of the minimizing function lowers the energy, because the quartic term is of higher order in the amplitude. The transition is at $a=-g\Lambda$. Making $\mathcal R$ stationary gives $-\nabla^2P=\Lambda P$ with the same boundary condition as above.

Q: That eigenvalue problem depends on the shape. You can't solve it for an arbitrary particle.

A: A trial function needs no solution. Take $P$ constant. The gradient vanishes and the constant cancels:

$$\Lambda\le\frac{\frac1d P^2S}{P^2V}=\frac{S}{Vd}.$$

This holds for any shape and any $d>0$. It suggests

$$a\;\to\;a+\frac{gS}{Vd}.$$

Q: It suggests it, but an upper bound proves nothing about the size of $\Lambda$. The true value could be half of that.

A: The objection is right, and for small $d$ the true value can be far smaller. A lower bound is needed. Write $\kappa=S/V$, and suppose that the body admits a bounded vector field $\mathbf v$ with

$$\nabla\cdot\mathbf v=\kappa\ \text{ inside},\qquad \mathbf v\cdot\mathbf n=1\ \text{ on }S .$$

The two conditions agree, since the total outflow is $S=\kappa V$. The divergence theorem turns the surface term into volume terms:

$$\oint_SP^2dS=\oint_SP^2\,\mathbf v\cdot\mathbf n\,dS=\int_V\nabla\cdot(P^2\mathbf v)\,dV=\kappa\int_VP^2dV+2\int_VP\,\mathbf v\cdot\nabla P\,dV .$$

Divide by $d$, add $\int|\nabla P|^2$, and complete the square using

$$|\nabla P|^2+\frac2dP\,\mathbf v\cdot\nabla P=\left|\nabla P+\frac{P\mathbf v}{d}\right|^2-\frac{P^2|\mathbf v|^2}{d^2}.$$

The numerator of $\mathcal R$ becomes

$$\frac\kappa d\int_VP^2dV+\int_V\left|\nabla P+\frac{P\mathbf v}d\right|^2dV-\frac1{d^2}\int_VP^2|\mathbf v|^2dV .$$

The square is not negative, and $|\mathbf v|\le G$, where $G$ is the largest length of $\mathbf v$. Therefore

$$\frac{S}{Vd}-\frac{G^2}{d^2}\le\Lambda\le\frac{S}{Vd}.$$

Relative to $S/(Vd)$, the error of the shift is at most $G^2V/(Sd)$. The field $\mathbf v$ is dimensionless, and enlarging the body merely stretches it, so $G$ depends on shape and not on size. For a fixed particle the error vanishes as $d\to\infty$, which proves the shift to leading order in $1/d$.

Q: You have moved the difficulty into $\mathbf v$. Which bodies have such a field?

A: Some can be written down. For a sphere of radius $R$, $\mathbf v=\mathbf r/R$ has divergence $3/R=S/V$ and $G=1$. For a cuboid with sides $L_i$ centred at the origin, $v_i=2x_i/L_i$ has divergence $\sum_i2/L_i=S/V$ and $G^2=3$, reached at the corners.

For a connected body with a smooth surface, put $\mathbf v=\nabla\phi$ and solve $\nabla^2\phi=\kappa$ with $\partial\phi/\partial n=1$. This is the standard Neumann problem. It is solvable because $\kappa V=S$, and its gradient is bounded up to a smooth surface.

Q: And a body with inward corners? A gradient can diverge there.

A: The field need not be a gradient. Consider a body made of $N$ equal cubes of edge $\ell$, joined through whole faces into one piece. Let cube $i$ have $m_i$ external faces. Put outward flux density 1 on those and a constant $f_{ij}$ on the face from cube $i$ to cube $j$, with $f_{ji}=-f_{ij}$. The outflow of cube $i$ must be $\kappa\ell^3$; dividing by $\ell^2$,

$$\sum_jf_{ij}=\kappa\ell-m_i .$$

Set $f_{ij}=u_j-u_i$, with one number $u_i$ for each cube. This is a symmetric linear system. A solution of its homogeneous version obeys $\sum(u_i-u_j)^2=0$ over the joined pairs, so in a connected body all $u_i$ are equal. The system is thus solvable if the right-hand sides sum to zero. They do, because $\kappa=\ell^2\sum_im_i/(N\ell^3)$.

Inside each cube let $v_x$ vary linearly between its values on the two $x$ faces, and likewise for $v_y$ and $v_z$. The divergence is then the constant $\kappa$. The normal component is continuous across internal faces, so their contributions cancel when the divergence theorem is applied cube by cube.

An L-shaped body of three unit cubes shows how this works. It has 14 external faces, so $\kappa=14/3$. The corner cube has 4 external faces and sends out $14/3-4=2/3$, which is $1/3$ to each neighbour. Each end cube has 5 external faces and needs $14/3-5=-1/3$, which is what it receives. No component exceeds 1, and $G^2=3$.

Q: So is the shift true for any particle shape after all?

A: It is true for connected bodies that admit a bounded $\mathbf v$. That covers smooth bodies and bodies built of cubes, however irregular. Cusps are not covered by this argument. If the particle is really several separate pieces, each piece has its own $S_i/V_i$, and at large $d$ the piece with the smallest ratio orders first. The ratio for the whole collection then has no significance for the transition.

A connected shape can also make "large $d$" a severe demand. Take a $2\times2\times2$ block of unit cubes with a tail of four more cubes in a row. It has $V=12$ and $S=40$, so $\kappa=10/3$. The block has 23 external faces but must emit $8\times10/3=26.67$. The difference, $3.67$, has to pass through the single face that joins it to the tail. There $|\mathbf v|^2$ reaches $3.67^2+1+1=15.4$, five times the value for the L-shaped body.

Q: Does the eigenvalue notice this, or does the bound merely become poor?

A: Both happen. I solved the eigenproblem by a finite-volume method with each unit cube divided into $6^3$ cells. The ratio $\Lambda Vd/S$ would be 1 if the shift were exact.

| $d$ (cube edges) | L-shaped body | block with tail |
|---|---|---|
| 2 | 0.90 | 0.78 |
| 20 | 0.99 | 0.96 |
| 40 | 0.99 | 0.98 |

Going from $3^3$ to $6^3$ cells per cube changed $\Lambda$ by at most 1.1% for the L-shaped body and 0.7% for the other, over the three values of $d$. The leading term $S/(Vd)$ is the same on every mesh, so the mesh alters only the deficit from 1, and the relative change of $\Lambda$ falls roughly as $1/d$ at large $d$. At $d=20$ and $40$ it is at most 0.13%, well below the deficits themselves. For the tailed body at $d=20$ the lower bound is 0.77, well below the computed 0.96. The bound proves convergence and should not be read as an estimate of the error.

Q: Then give me an estimate of the error.

A: Use the case $\mathbf v=\nabla\phi$ with bounded gradient, and write $P=e^{-\phi/d}q$. Then

$$\nabla P+\frac{P\nabla\phi}{d}=e^{-\phi/d}\nabla q .$$

Let $\langle\cdot\rangle_w$ be the volume average with weight $e^{-2\phi/d}$. The completed square gives, without approximation,

$$\Lambda=\frac\kappa d+\min_q\frac{\langle|\nabla q|^2\rangle_w-d^{-2}\langle q^2|\nabla\phi|^2\rangle_w}{\langle q^2\rangle_w}.$$

The choice $q=1$ yields the upper bound $\kappa/d-m/d^2$, with $m=\langle|\nabla\phi|^2\rangle_w$.

For the lower bound, the lowest mode has one sign, so it can be scaled to $q=1+\eta$ with $\langle\eta\rangle_w=0$. Let $s^2=\langle\eta^2\rangle_w$. In a connected body $\langle|\nabla\eta|^2\rangle_w\ge\mu s^2$, where $\mu>0$ is the lowest nonzero eigenvalue of the weighted problem with free boundaries. It tends to a positive limit as $d\to\infty$, because the weight becomes uniform. By the Cauchy–Schwarz inequality, $\langle\eta|\nabla\phi|^2\rangle_w\le G^2s$. The numerator plus $(m/d^2)(1+s^2)$ is then at least

$$\left(\mu-\frac{G^2}{d^2}\right)s^2-\frac{2G^2}{d^2}s\;\ge\;-\frac{G^4}{d^4(\mu-G^2/d^2)},$$

where the last step takes the minimum over $s$. Hence $\Lambda$ differs from $\kappa/d-m/d^2$ by order $d^{-4}$ at most. Replacing the weighted average by the plain one changes $m$ by order $1/d$, so

$$\Lambda=\frac{S}{Vd}-\frac{1}{d^2}\,\frac1V\int_V|\nabla\phi|^2dV+O(d^{-3}).$$

For the sphere $|\nabla\phi|^2=r^2/R^2$, whose average is $3/5$:

$$\Lambda=\frac3{Rd}-\frac3{5d^2}+O(d^{-3})=\frac{3}{Rd}\left[1-\frac{R}{5d}+\dots\right].$$

At $d=10R$ the bracket is 0.9800. A Ritz calculation with even polynomials up to sixth degree gives 0.9802.

For a slab of thickness $h$, large in the other directions, $\nabla\phi$ has the single component $2x/h$, whose mean square is $1/3$. With $\kappa=2/h$, the relative correction is $(1/3d^2)/(2/hd)=h/(6d)$.

Q: What happens when $d$ is not large?

A: The slab shows it. Its lowest mode is $\cos kx$, and the boundary condition at $x=h/2$ gives

$$k\tan\frac{kh}{2}=\frac1d,\qquad\Lambda=k^2 .$$

For $d\gg h$ the tangent is close to its argument, so $k^2\approx2/(hd)$, as before. For $d\ll h$ the tangent must be large, $kh/2\to\pi/2$, and $\Lambda\to\pi^2/h^2$. The polarization is then pinned near zero at the surface, and the cost is that of bending it across the slab. It no longer depends on $d$ and scales as $1/h^2$ rather than $1/h$.

In the other direction, a surface that favours polarization has $d<0$. The constant trial and the completed square did not use the sign of $d$, so both bounds on $\Lambda$ survive. The shift is then negative, and the particle orders above the bulk transition.

Q: All this concerns the instability of $P=0$. Well below the transition the profile is no longer the lowest eigenmode. Why should the same shift apply?

A: For the energy, the same quotient is enough. Let $f(A)$ be the minimum over a single number $P$ of $AP^2/2+bP^4/4$. For $A<0$ the minimum is at $P^2=-A/b$, so $f=-A^2/(4b)$; otherwise $f=0$. Since $\mathcal R[P]\ge\Lambda$ for every profile,

$$F[P]\ge\int_V\left[\frac{a+g\Lambda}{2}P^2+\frac b4P^4\right]dV\ge V f(a+g\Lambda).$$

The second step replaces the integrand at each point by its minimum. A uniform trial polarization gives the other side:

$$V f(a+g\Lambda)\le F_{\min}\le V f\left(a+\frac{gS}{Vd}\right).$$

The arguments differ by at most $gG^2/d^2$, so the shifted Landau energy holds in the ordered state too, once $|a+g\Lambda|$ is much larger than that difference. Just below the transition it is not, and the formula can even give zero where the true energy is negative. This fixes the energy; it does not say that the profile is flat.

Q: Does the factor depend on how I write the Landau energy?

A: If all halves are dropped together, so that the density is $aP^2+g|\nabla P|^2$ and the surface term is $(g/d)P^2$, the shift is still $gS/(Vd)$. If you write $aP^2$ but keep $(g/2)|\nabla P|^2$ and $(g/2d)P^2$, it is $gS/(2Vd)$.

Q: Put in numbers for something that could be made.

A: Take a free-standing flake of a perovskite oxide, 5 nm thick and 20 µm wide in both lateral directions, polarized in its plane between short-circuited electrodes on two opposite edges. This geometry keeps depolarization small. The parameters are rough values for the class and describe no particular compound: $a=(T-T_0)/(\varepsilon_0C)$ with $T_0=400$ K and Curie constant $C=1.5\times10^5$ K, $g=10^{-10}$ J m³/C², and $b=10^9$ J m⁵/C⁴. A positive $b$ makes the transition continuous; a compound whose bulk transition is first order, such as BaTiO$_3$, needs a negative $b$ and a $P^6$ term. I choose $d=40$ nm to be in the weak-suppression regime; it is not a measured value. Then

$$\frac SV=\frac{2}{5\text{ nm}}+\frac{4}{20000\text{ nm}}=0.4002\text{ nm}^{-1},$$

$$\frac{gS}{Vd}=\frac{10^{-10}\times4.002\times10^{8}}{4\times10^{-8}}=1.00\times10^{6}\ \text{J m/C}^2 .$$

Multiplying by $\varepsilon_0C$ lowers the transition temperature by 1.33 K.

Q: But $d$ is far smaller than the width of the flake. Have you not left your own regime?

A: For the two lateral directions, yes, but the side edges hold only 0.05% of the surface. The eigenproblem of a cuboid separates, so $\Lambda$ is a sum of three slab values of $k^2$, each from the tangent equation. The result is 1.30 K. Along the polar axis this mode would carry bound charge inside the flake, whose energy the model leaves out. Taking $P$ constant in that direction avoids the charge and still gives 1.30 K. The simple formula is 2.1% too large, in agreement with $h/(6d)=5/240=2.1\%$. The general bound with $G^2=3$ would only promise an error below $3/(0.4002\times40)=19\%$.

Q: And at room temperature, deep in the ordered state?

A: At 300 K, $a=-7.53\times10^7$ J m/C², and the bulk polarization $\sqrt{-a/b}$ is 27 µC/cm². The shift is 1.3% of $|a|$, so the uniform formula lowers the polarization by half of that, to 0.993 of the bulk value. I also minimized the full energy across the thickness, ignoring the side edges, with Newton's method on 400 cells. The mean polarization is again 0.993 of bulk, but it ranges from 0.998 at the centre to 0.980 at the surface. It cannot be flat, because the boundary condition fixes its relative slope at the surface at $1/d$.

In units of $|a|P_{\text{bulk}}^2$ per volume, the minimum energy is $-0.24349$. It lies between the bounds $-0.24354$ and $-0.24340$; the bulk value is $-0.25$.

Q: Would I see a lowering of 1.3 K in a real flake?

A: Probably not as a separate effect, because the model omits larger ones. The largest for which a definite figure can be given here is surface stress. A surface tension $\tau$ on both faces is balanced by an in-plane stress $\sigma=-2\tau/h$. The electrostrictive energy $-(Q_{11}+Q_{12})\sigma P^2$ then adds $4\tau(Q_{11}+Q_{12})/h$ to $a$. With the rough values $\tau=1$ N/m and $Q_{11}+Q_{12}=0.07$ m⁴/C², this lowers the transition by 74 K, more than fifty times the surface term calculated here. That ratio reflects the choice $d=40$ nm: for $d=1$ nm the tangent equation gives a lowering of 28 K, and the two effects are of the same order. A negative $\tau$ would reverse the sign of the stress shift. For $h\ll d$ both terms scale as $1/h$, so a thickness series in that range can't separate them by itself.

Thermal fluctuations also matter. In the Gaussian approximation they add $3b\langle\delta P^2\rangle$ to $a$. For modes uniform across the thickness,

$$\langle\delta P^2\rangle=\frac{k_BT}{h}\int\frac{d^2q}{(2\pi)^2}\frac{1}{A+gq^2}=\frac{k_BT}{4\pi gh}\ln\left(1+\frac{gq_{\max}^2}{A}\right),$$

where $A>0$ is the total quadratic coefficient and $q_{\max}$ a short-wavelength cutoff. At 400 K the prefactor corresponds to 3.5 K per unit of the logarithm. The logarithm grows without limit as $A\to0$, so the Gaussian approximation fails close to the transition. Part of the effect is also contained already in a measured bulk $T_0$, and both dipolar forces and modes that vary across the thickness are omitted. The figure is therefore a scale and not a predicted shift.

Q: And the depolarization you neglected from the start?

A: Suppose each electrode screens with an effective length $\lambda_s=0.02$ nm, again a rough value. The two ends leave a total potential drop $2\lambda_sP/\varepsilon_0$, which opposes $P$ over the distance $L$ between the electrodes. This adds $2\lambda_s/(\varepsilon_0L)$ to $a$ and lowers the transition by

$$\frac{2\lambda_sC}{L}=\frac{2\times0.02}{20000}\times1.5\times10^5\text{ K}=0.3\text{ K}.$$

With the same electrodes on the large faces and $P$ out of plane, $L$ becomes 5 nm and the figure is 1200 K; keeping a background permittivity $\varepsilon_b$ replaces $L$ by $L+2\varepsilon_b\lambda_s$, which for $\varepsilon_b=7$ gives about 1140 K. That exceeds $T_0$, so in this model uniform out-of-plane polarization would not appear at all. The model has no substrate, whose strain can raise the transition temperature of a real film.

For weak suppression, which for a flake means $d\gg h$, the term $gS/(Vd)$ is thus one contribution to $a$, to be added to those of stress, fluctuations and imperfect screening. Otherwise $g\Lambda$ must take its place: for $h=5$ nm the simple term is too large by 17% at $d=5$ nm and by 92% at $d=1$ nm. It can be tested against a measured transition temperature only if $d$ is known and all other contributions, including those of substrate strain and defects, are small or separately known.
